# Andreev levels of a short Josephson junction, derived in two ways: verification in Python

```python
# Result under test: Andreev levels between two superconductors obey
#   Det[1 - alpha^2 P conj(s(-E)) conj(P) s(E)] = 0,
# which for a short, time-reversal-symmetric junction gives
#   E = Delta sqrt(1 - tau sin^2(phi/2)),
# and the supercurrent limits Ic Rn = pi Delta/(2e) (tunnel), pi Delta/e (tau=1).
# Symbols: Delta gap, phi phase difference, tau transmission, s electron
# scattering matrix, P lead phase factors, alpha Andreev amplitude, Rn normal
# resistance. In the tests energies are in units of Delta unless stated.
import numpy as np
from scipy.optimize import minimize_scalar
from scipy import constants as const


def level_formula(tau, phi):
    return np.sqrt(1 - tau * np.sin(phi / 2) ** 2)


def current_formula(tau, phi, kT=0.0):
    """Supercurrent in units e Delta / hbar; kT in units of Delta."""
    energy = level_formula(tau, phi)
    thermal = 1.0 if kT == 0 else np.tanh(energy / (2 * kT))
    return tau * np.sin(phi) * thermal / (2 * energy)


def smallest_singular(matrix):
    return np.linalg.svd(matrix, compute_uv=False)[-1]


def find_levels(matrix_of_energy):
    """Positive energies below the gap at which the matrix is singular."""
    grid = np.linspace(0.004, 0.996, 500)
    values = np.array([smallest_singular(matrix_of_energy(e)) for e in grid])
    levels = []
    for i in range(1, len(grid) - 1):
        if values[i] <= values[i - 1] and values[i] < values[i + 1]:
            best = minimize_scalar(
                lambda e: smallest_singular(matrix_of_energy(e)),
                bounds=(grid[i - 1], grid[i + 1]), method="bounded",
                options={"xatol": 1e-11})
            if best.fun < 1e-5:
                levels.append(best.x)
    return np.array(levels)


# Full Bogoliubov-de Gennes wave matching, quadratic dispersion (hbar^2/2m = 1).
# The normal region has the given length and a delta barrier of strength Z.
def wave_matching(e, mu, phi, Z, length, position):
    kF = np.sqrt(mu)
    omega = np.sqrt(1 - e * e)
    ke, kh = np.sqrt(mu + 1j * omega), np.sqrt(mu - 1j * omega)
    ratio = e - 1j * omega

    def column(slope, v_over_u):
        wave = np.array([1, slope / kF])
        return np.concatenate([wave, v_over_u * wave])

    left_phase, right_phase = np.exp(0.5j * phi), np.exp(-0.5j * phi)
    left = np.array([column(-1j * ke, ratio * left_phase),
                     column(1j * kh, np.conj(ratio) * left_phase)]).T
    right = np.array([column(1j * ke, ratio * right_phase),
                      column(-1j * kh, np.conj(ratio) * right_phase)]).T

    def free(k, x):
        return np.array([[np.cos(k * x), kF / k * np.sin(k * x)],
                         [-k / kF * np.sin(k * x), np.cos(k * x)]])

    barrier = np.array([[1, 0], [2 * Z, 1]])
    transfer = np.zeros((4, 4))
    for block, k in ((0, np.sqrt(mu + e)), (2, np.sqrt(mu - e))):
        transfer[block:block + 2, block:block + 2] = (
            free(k, length - position) @ barrier @ free(k, position))
    return np.hstack([transfer @ left, -right])


def round_trip(e, mu, phi, Z, length, position):
    def scattering(energy):
        k = np.sqrt(mu + energy)
        z = Z * np.sqrt(mu) / k
        t, r = 1 / (1 + 1j * z), -1j * z / (1 + 1j * z)
        return np.array([
            [r * np.exp(2j * k * position), t * np.exp(1j * k * length)],
            [t * np.exp(1j * k * length),
             r * np.exp(2j * k * (length - position))]])
    P = np.diag(np.exp([-0.5j * phi, 0.5j * phi]))
    alpha = e - 1j * np.sqrt(1 - e * e)
    return np.eye(2) - alpha**2 * (
        P @ scattering(-e).conj() @ P.conj() @ scattering(e))


# Test: determinant condition with energy-dependent scattering, long junction.
mu_long, phi_long, Z_long = 1.0e4, 2.0, 0.5
xi = 2 * np.sqrt(mu_long)  # hbar v / Delta in these units
long_args = (mu_long, phi_long, Z_long, 2 * xi, 0.6 * xi)
levels_wave = find_levels(lambda e: wave_matching(e, *long_args))
levels_det = find_levels(lambda e: round_trip(e, *long_args))
assert len(levels_wave) == len(levels_det) >= 1
assert np.max(np.abs(levels_wave - levels_det)) < 1e-3
tau_long = 1 / (1 + Z_long**2)
short_value = level_formula(tau_long, phi_long)
assert np.min(np.abs(levels_wave - short_value)) > 1e-2
nearly_short = find_levels(lambda e: wave_matching(
    e, mu_long, phi_long, Z_long, 0.01 * xi, 0.003 * xi))
assert len(nearly_short) == 1
assert abs(nearly_short[0] - short_value) < 1e-2

# Test: short-junction level, and its approach as the Fermi energy grows.
tau, phi = 0.64, 2 * np.pi / 3
Z_short = np.sqrt(1 / tau - 1)
matched = {}
for mu in (10.0, 100.0, 1000.0):
    found = find_levels(lambda e: wave_matching(e, mu, phi, Z_short, 0.0, 0.0))
    assert len(found) == 1
    matched[mu] = found[0]
errors = {mu: abs(E - level_formula(tau, phi)) for mu, E in matched.items()}
assert errors[1000.0] < 1e-3
assert errors[100.0] < errors[10.0] / 5

# Test: multichannel factorization, below and above the gap.
rng = np.random.default_rng(7)
channels = 3
unitary, _ = np.linalg.qr(rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6)))
P_many = np.diag(np.exp(0.5j * phi * np.repeat([-1, 1], channels)))


def determinant_pair(s, e):
    alpha = e - (1j * np.sqrt(1 - e * e) if e < 1 else np.sqrt(e * e - 1))
    direct = np.linalg.det(np.eye(6) - alpha**2 * (
        P_many @ s.conj() @ P_many.conj() @ s))
    t = s[channels:, :channels]
    taus = np.linalg.eigvalsh(t @ t.conj().T)
    product = np.prod(4 * alpha**2 * (e * e - 1 + taus * np.sin(phi / 2) ** 2))
    return direct, product


symmetric = unitary @ unitary.T
factor_error = 0.0
for e in (0.2, 0.7, 1.3, 2.5):
    direct, product = determinant_pair(symmetric, e)
    factor_error = max(factor_error, abs(direct - product))
    if e > 1:
        assert abs(direct.imag) < 1e-10
assert factor_error < 1e-10
broken = determinant_pair(unitary, 0.7)
assert abs(broken[0] - broken[1]) > 1e-2


# Total link current of two semi-infinite lattice superconductors, from the
# Green function at imaginary energies. Lead hopping is 1, link hopping is x.
GAP = 1.0e-4
TAU_Z = np.diag([1.0, -1.0]).astype(complex)


def surface_green(omega, phase):
    pairing = GAP * np.array([[0, np.exp(1j * phase)],
                              [np.exp(-1j * phase), 0]])
    z = 1j * omega[:, None, None] * np.eye(2)
    bulk = np.broadcast_to(pairing, z.shape).copy()
    surface = bulk.copy()
    a = np.broadcast_to(-TAU_Z, z.shape).copy()
    b = a.copy()
    for _ in range(24):
        g = np.linalg.inv(z - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surface = surface + agb
        bulk = bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
    return np.linalg.inv(z - surface)


def lattice_current(x, phase, kT=0.0):
    """Current in units e Delta / hbar, all states included."""
    if kT == 0:
        nodes, weights = np.polynomial.legendre.leggauss(600)
        theta = (nodes + 1) * np.pi / 4
        omega = GAP * np.tan(theta)
        weight = weights * np.pi / 4 * GAP / np.cos(theta)**2 / (2 * np.pi)
    else:
        omega = (2 * np.arange(4000) + 1) * np.pi * kT * GAP
        weight = np.full(len(omega), kT * GAP)
    inverse = np.zeros((len(omega), 4, 4), complex)
    inverse[:, :2, :2] = np.linalg.inv(surface_green(omega, -phase / 2))
    inverse[:, 2:, 2:] = np.linalg.inv(surface_green(omega, phase / 2))
    inverse[:, :2, 2:] = x * TAU_Z
    inverse[:, 2:, :2] = x * TAU_Z
    green = np.linalg.inv(inverse)
    flow = (green[:, 0, 2] - green[:, 2, 0]).imag
    return -4 * x * np.sum(weight * flow) / GAP


def lattice_transmission(x):
    # Normal-state wave matching at the band centre: unknowns r and t.
    r, t = np.linalg.solve([[1, x], [x, -1]], [1, -x])
    return t * t


gap_meV, temperature = 0.20, 0.5
gap_J = gap_meV * 1e-3 * const.e
kT = const.k * temperature / gap_J
tau_lattice = lattice_transmission(0.5)
assert abs(tau_lattice - tau) < 1e-12
total_zero = lattice_current(0.5, phi)
total_warm = lattice_current(0.5, phi, kT)
assert abs(total_zero - current_formula(tau, phi)) < 3e-3
assert abs(total_warm - current_formula(tau, phi, kT)) < 3e-3

# Test: tunnel and ballistic limits; e I Rn/(pi Delta) = current / tau.
x_tunnel = 0.05
tau_tunnel = lattice_transmission(x_tunnel)
tunnel_zero = lattice_current(x_tunnel, np.pi / 2) / tau_tunnel
tunnel_warm = lattice_current(x_tunnel, np.pi / 2, kT) / tau_tunnel
assert abs(tunnel_zero - 0.5) < 5e-3
assert abs(tunnel_warm - 0.5 * np.tanh(1 / (2 * kT))) < 5e-3
phi_ballistic = 0.99 * np.pi
ballistic = lattice_current(1.0, phi_ballistic) / lattice_transmission(1.0)
assert abs(ballistic - np.sin(phi_ballistic / 2)) < 3e-3
assert abs(ballistic - 1) < 5e-3


# Test: critical current from numerical round-trip eigenphases.
def eigenphase_level(transmission, phase):
    r, t = np.sqrt(1 - transmission), np.sqrt(transmission)
    s = np.array([[-r, t], [t, r]])
    P = np.diag(np.exp([-0.5j * phase, 0.5j * phase]))
    angles = np.angle(np.linalg.eigvals(P @ s.conj() @ P.conj() @ s))
    return np.cos(np.max(np.abs(angles)) / 2)


def numerical_current(transmission, phase, h=1e-5):
    return -(eigenphase_level(transmission, phase + h)
             - eigenphase_level(transmission, phase - h)) / h


critical = {}
for trial in (0.1, tau, 0.95):
    best = minimize_scalar(lambda p: -numerical_current(trial, p),
                           bounds=(0.05, 3.13), method="bounded")
    critical[trial] = (best.x, -best.fun)
    assert abs(-best.fun - (1 - np.sqrt(1 - trial))) < 1e-5
phase_critical = 2 * np.arcsin(np.sqrt((1 - np.sqrt(1 - tau)) / tau))
assert abs(critical[tau][0] - phase_critical) < 1e-2

# Worked example in physical units.
unit_nA = const.e * gap_J / const.hbar * 1e9
resistance = const.h / (2 * const.e**2 * tau)
Ic_nA = critical[tau][1] * unit_nA
product_mV = Ic_nA * 1e-9 * resistance * 1e3
print("WORKED EXAMPLE: one spin-degenerate channel")
print(f"gap Delta = {gap_meV:.2f} meV")
print(f"transmission tau = {tau:.2f}")
print(f"phase phi = {np.degrees(phi):.1f} degrees")
print(f"sin^2(phi/2) = {np.sin(phi / 2)**2:.4f}")
print(f"level E/Delta = {level_formula(tau, phi):.5f}")
print(f"level E = {gap_meV * level_formula(tau, phi):.5f} meV")
print(f"current unit e Delta/hbar = {unit_nA:.3f} nA")
print(f"current at T=0 = {current_formula(tau, phi) * unit_nA:.3f} nA")
print(f"temperature = {temperature:.2f} K")
print(f"kT/Delta = {kT:.4f}")
print(f"thermal factor = {np.tanh(level_formula(tau, phi) / (2 * kT)):.4f}")
print(f"current at this T = {current_formula(tau, phi, kT) * unit_nA:.3f} nA")
print(f"normal resistance Rn = {resistance / 1e3:.3f} kOhm")
print(f"critical phase = {np.degrees(phase_critical):.2f} degrees")
print(f"critical current Ic at T=0 = {Ic_nA:.3f} nA")
print(f"Ic Rn at T=0 = {product_mV:.4f} mV")
print(f"tunnel limit pi Delta/(2e) = {np.pi * gap_meV / 2:.4f} mV")
print(f"ballistic limit pi Delta/e = {np.pi * gap_meV:.4f} mV")
print("CHECKS: wave matching")
for mu, E in matched.items():
    print(f"Fermi energy/Delta = {mu:.0f}: E/Delta = {E:.7f}")
print(f"finite junction: length/(hbar v/Delta) = {long_args[3] / xi:.1f}")
print(f"finite junction: phi = {phi_long:.1f} rad, tau = {tau_long:.2f}")
print("wave-matching levels/Delta =", np.round(levels_wave, 5))
print("determinant levels/Delta =", np.round(levels_det, 5))
print(f"short formula for same tau, phi = {short_value:.5f} Delta")
print(f"level at length ratio 0.01 = {nearly_short[0]:.5f} Delta")
print(f"largest factorization error (3 channels) = {factor_error:.1e}")
print("CHECKS: total lattice current, units e Delta/hbar")
print(f"T=0: lattice {total_zero:.5f}, levels {current_formula(tau, phi):.5f}")
print(f"0.5 K: lattice {total_warm:.5f}, "
      f"levels {current_formula(tau, phi, kT):.5f}")
print("CHECKS: lattice e I Rn/(pi Delta), dimensionless")
print(f"tunnel tau = {tau_tunnel:.5f}, phi = 90 degrees")
print(f"tunnel T=0: {tunnel_zero:.5f}")
print(f"tunnel 0.5 K: {tunnel_warm:.5f}, "
      f"limit formula {0.5 * np.tanh(1 / (2 * kT)):.5f}")
print(f"tau=1, phi = {np.degrees(phi_ballistic):.1f} degrees: {ballistic:.5f}")
print("all tests passed")
```

Printed output:

```
WORKED EXAMPLE: one spin-degenerate channel
gap Delta = 0.20 meV
transmission tau = 0.64
phase phi = 120.0 degrees
sin^2(phi/2) = 0.7500
level E/Delta = 0.72111
level E = 0.14422 meV
current unit e Delta/hbar = 48.683 nA
current at T=0 = 18.709 nA
temperature = 0.50 K
kT/Delta = 0.2154
thermal factor = 0.9320
current at this T = 17.437 nA
normal resistance Rn = 20.166 kOhm
critical phase = 104.48 degrees
critical current Ic at T=0 = 19.473 nA
Ic Rn at T=0 = 0.3927 mV
tunnel limit pi Delta/(2e) = 0.3142 mV
ballistic limit pi Delta/e = 0.6283 mV
CHECKS: wave matching
Fermi energy/Delta = 10: E/Delta = 0.7316614
Fermi energy/Delta = 100: E/Delta = 0.7222118
Fermi energy/Delta = 1000: E/Delta = 0.7212209
finite junction: length/(hbar v/Delta) = 2.0
finite junction: phi = 2.0 rad, tau = 0.80
wave-matching levels/Delta = [0.23644 0.79097]
determinant levels/Delta = [0.23645 0.79097]
short formula for same tau, phi = 0.65844 Delta
level at length ratio 0.01 = 0.65349 Delta
largest factorization error (3 channels) = 1.2e-14
CHECKS: total lattice current, units e Delta/hbar
T=0: lattice 0.38417, levels 0.38431
0.5 K: lattice 0.35804, levels 0.35819
CHECKS: lattice e I Rn/(pi Delta), dimensionless
tunnel tau = 0.00995, phi = 90 degrees
tunnel T=0: 0.50092
tunnel 0.5 K: 0.49122, limit formula 0.49045
tau=1, phi = 178.2 degrees: 0.99987
all tests passed
```
